# Closed Hückel spectrum of icosahedral C₆₀, and the pairing error in its hexaanion

## Statement

**Model.** Each of the 60 carbon atoms carries one radial π orbital. All Coulomb integrals equal $\alpha$, all nearest-neighbour resonance integrals equal $\beta<0$, and the overlap between different atoms is zero. The cage has full icosahedral symmetry $I_h$. With $A$ the adjacency matrix of the cage, an eigenvalue $x$ of $A$ gives the orbital energy

$$E=\alpha+x\beta .$$

Positive $x$ is bonding and negative $x$ antibonding. For $N$ electrons the total π energy is written $E_\pi=N\alpha+\mathcal E\beta$, where $\mathcal E$ is the sum of $x$ over the electrons. The golden ratio is $\varphi=(1+\sqrt5)/2$.

**Spectrum.** The eigenvalues are

| Level | Closed form of $x$ | Value | Degeneracy |
|---|---|---|---|
| $a_g$ | $3$ | 3 | 1 |
| $t_{1u}$ | $\tfrac12\left(\varphi^2+\sqrt{\varphi^4+4\varphi^{-2}}\right)$ | 2.76 | 3 |
| $h_g$ | $\tfrac12(1+\sqrt{13})$ | 2.30 | 5 |
| $t_{2u}$ | $\tfrac12\left(\varphi^{-2}+\sqrt{\varphi^{-4}+4\varphi^{2}}\right)$ | 1.82 | 3 |
| $g_u$ | $\tfrac12(-1+\sqrt{17})$ | 1.56 | 4 |
| $g_g$ | $1$ | 1 | 4 |
| $h_g$ | $1$ | 1 | 5 |
| $h_u$ | $\varphi^{-1}=\tfrac12(\sqrt5-1)$ | 0.618 | 5 |
| $t_{1u}$ | $\tfrac12\left(\varphi^2-\sqrt{\varphi^4+4\varphi^{-2}}\right)$ | −0.139 | 3 |
| $t_{1g}$ | $-\varphi^{-2}$ | −0.382 | 3 |
| $h_g$ | $\tfrac12(1-\sqrt{13})$ | −1.30 | 5 |
| $t_{2u}$ | $\tfrac12\left(\varphi^{-2}-\sqrt{\varphi^{-4}+4\varphi^{2}}\right)$ | −1.44 | 3 |
| $h_u$ | $-\varphi$ | −1.62 | 5 |
| $g_g$ | $-2$ | -2 | 4 |
| $g_u$ | $-\tfrac12(1+\sqrt{17})$ | −2.56 | 4 |
| $t_{2g}$ | $-\varphi^2$ | −2.62 | 3 |

**Neutral cage.** The levels with $x>0$ hold 30 orbitals, which 60 electrons fill. The shell is closed: every bonding orbital is full and every antibonding orbital is empty. The HOMO is the fivefold $h_u$ level and the LUMO the threefold $t_{1u}$ level at −0.139. The gap is 0.757 $|\beta|$, and $\mathcal E$ = 93.16.

**Hexaanion.** In K₆C₆₀ each of the six potassium atoms is taken to transfer one electron to the cage. The anion is treated as isolated, with the same $\alpha$ and $\beta$. The six added electrons fill $t_{1u}$, so the shell is closed again, and $\mathcal E$ = 92.33.

## Wrong attempt: its conclusion is false

> **This argument contains an error and its answer is wrong.**
>
> 1. The bonding half of the spectrum is known from the symmetry factorisation: 30 orbitals with $x>0$, the highest in energy being the fivefold $h_u$ level at $x=\varphi^{-1}$.
> 2. The cage is a conjugated hydrocarbon-like network of equivalent carbon atoms, so the pairing theorem applies: for each level at $x$ there is one at $-x$ with the same degeneracy.
> 3. The LUMO is therefore fivefold and lies at $-\varphi^{-1}$, which is −0.618. The gap of the neutral cage is $2\varphi^{-1}|\beta|$, or 1.24 $|\beta|$.
> 4. The hexaanion places six electrons in a level that can hold ten. It has an open shell, and
>
> $$\mathcal E=\mathcal E_{\text{neutral}}-6\varphi^{-1},$$
>
> which is 89.45.

## The symptom

The moments $\sum_i x_i^k=\operatorname{tr}A^k$ can be counted on the cage without solving for a level, because $\operatorname{tr}A^k$ is the number of closed walks of $k$ steps.

**First moment.** No atom is bonded to itself, so $\operatorname{tr}A=0$. The mirrored list of the second step satisfies this by construction. The first moment therefore does not expose the error.

**Second moment.** Each bond gives two closed walks of two steps, one from either end. Every atom has three bonds, so there are 90 bonds, and the second moment must be 180. The mirrored list gives twice the sum of $x^2$ over the bonding half, which is 177.8. It falls short.

**Fifth moment.** A closed walk with an odd number of steps must contain an odd cycle. The cage has no triangles, so a closed walk of five steps goes once round a pentagon. There are twelve pentagons, each with five starting atoms and two directions:

$$\operatorname{tr}A^5=12\times5\times2 .$$

This is 120. In the mirrored list each $x^5$ is cancelled by $(-x)^5$, and the sum is zero. A list of levels with a vanishing fifth moment cannot belong to a cage with pentagons.

## The faulty line

The error is in the second step. The pairing theorem has a premise that this step omits: the atoms must divide into two sets, starred and unstarred, such that every bond joins a starred atom to an unstarred one. Let $D$ be the diagonal matrix with $+1$ on starred and $-1$ on unstarred atoms. Each non-zero element of $A$ then connects opposite signs, so

$$DAD=-A .$$

If $A\psi=x\psi$, it follows that $A(D\psi)=-x(D\psi)$. This is the pairing of $x$ with $-x$.

On a pentagon the premise fails. Going round it, the label must change at each of five bonds. Five changes turn starred into unstarred, so the first atom would need both labels. No matrix $D$ with the required property exists for C₆₀.

The loss of $D$ removes the argument for a level at $-\varphi^{-1}$ but does not yet say where the LUMO lies. That requires the antibonding half to be calculated.

## Mended derivation

### Reduction to small matrices

Let $I$ be the group of the 60 proper rotations of the cage. No rotation except the identity $e$ leaves an atom in place, so after choice of a reference atom $a_0$ every atom is $ga_0$ for exactly one $g$ in $I$. Let

- $s$ be the half-turn about the midpoint of the bond that $a_0$ shares with a neighbouring pentagon,
- $c$ be the rotation by $2\pi/5$ about the centre of the pentagon of $a_0$.

The neighbours of $a_0$ are $sa_0$, $ca_0$ and $c^{-1}a_0$. Those of $ga_0$ are $gsa_0$, $gca_0$ and $gc^{-1}a_0$. For a vector of coefficients $f(g)$,

$$(Af)(g)=f(gs)+f(gc)+f(gc^{-1}).$$

Take an irreducible representation $\rho$ of $I$ with dimension $d$, and set

$$M_\rho=\rho(s)+\rho(c)+\rho(c^{-1}),\qquad M_\rho v=xv,\qquad f(g)=u^{T}\rho(g)v .$$

Then $(Af)(g)=u^{T}\rho(g)M_\rho v=xf(g)$. The vector $u$ is free and has $d$ independent choices. Each eigenvalue of the $d\times d$ matrix $M_\rho$ is therefore a $d$-fold level of the cage.

The irreducible representations of $I$ are $A$, $T_1$, $T_2$, $G$ and $H$, of dimensions 1, 3, 3, 4 and 5. The sum $1^2+3^2+3^2+4^2+5^2$ is 60, the number of atoms, so they supply all levels.

The walk $a_0,\ sa_0,\ sca_0,\ scsa_0,\dots$ alternates between the two kinds of bond and turns to the same side at each atom. It goes round a hexagon and closes after six steps, so

$$s^2=c^5=(sc)^3=e .$$

These relations define $I$. Any matrices or permutations that satisfy them give a representation.

**Parity.** The plane through the cage centre, $a_0$ and the bond midpoint of $s$ is a mirror plane. Let $t$ be the half-turn about its normal. Inversion equals $t$ times the reflection, and the reflection leaves $a_0$ in place, so inversion takes $ga_0$ to $gta_0$. A level is $g$ if $\rho(t)v=v$ and $u$ if $\rho(t)v=-v$. The element $t$ commutes with $s$ and turns $c$ into $c^{-1}$.

### Representation A

All three matrices are 1, so $x=3$. This level is $a_g$.

### Representations T₁ and T₂

Let $n$ and $m$ be unit vectors along the axes of $c$ and $s$, let $\theta$ be the angle of $c$, and write $\kappa=2\cos\theta$ and $q=(m\cdot n)^2$. Rotation matrices give

$$\rho(s)=2(mm^{T})-1,\qquad \rho(c)+\rho(c^{-1})=\kappa+(2-\kappa)nn^{T}.$$

The condition $(sc)^3=e$ requires a rotation by $2\pi/3$, whose trace is zero:

$$2\left[q+(1-q)\tfrac{\kappa}{2}\right]-(1+\kappa)=0\quad\Rightarrow\quad q=\frac{1}{2-\kappa}.$$

The angle $\theta=2\pi/5$ gives $\kappa=\varphi^{-1}$ and the representation $T_1$ of the coordinates. The angle $\theta=4\pi/5$ gives $\kappa=-\varphi$ and $T_2$. In both cases $0<q<1$, and

$$M=(\kappa-1)+(2-\kappa)nn^{T}+2(mm^{T}).$$

*Normal to $m$ and $n$.* The last two terms vanish and $x=\kappa-1$.

*In the plane of $m$ and $n$.* The last two terms have eigenvalues $y$ with sum $4-\kappa$ and product

$$2(2-\kappa)(1-q)=2(1-\kappa).$$

With $x=y-(1-\kappa)$ the two values of $x$ have

$$\text{sum}=2+\kappa,\qquad \text{product}=(1-\kappa)\left[2-(4-\kappa)+(1-\kappa)\right]=-(1-\kappa).$$

Hence

$$x^2-(2+\kappa)x-(1-\kappa)=0 .$$

For $T_1$ this is $x^2-\varphi^2x-\varphi^{-2}=0$, and for $T_2$ it is $x^2-\varphi^{-2}x-\varphi^2=0$. The product of the two quadratics is

$$x^4-3x^3-2x^2+7x+1 .$$

The half-turn about the normal to $m$ and $n$ commutes with $\rho(s)$ and inverts $\rho(c)$. By Schur's lemma $\rho(t)$ equals it up to sign, and the sign is plus because $I$ has no non-trivial one-dimensional representation, which makes the determinant 1. The normal vector gives the $g$ levels $-\varphi^{-2}$ and $-\varphi^2$. The four roots of the quartic are $u$ levels.

### Representation G

Let $c$ be the five-cycle $1\to2\to3\to4\to5\to1$, and let $s$ exchange 1 with 2 and 3 with 4. These permutations satisfy the defining relations. This action on five points is doubly transitive, so it is the sum of $A$ and $G$. The permutation $t$ that exchanges 1 with 4 and 2 with 3 commutes with $s$ and inverts $c$.

For vectors $(a,b,-b,-a,0)$, odd under $t$,

$$xa=2b,\quad xb=2a-b\quad\Rightarrow\quad x^2+x-4=0 .$$

For vectors $(a,b,b,a,w)$, even under $t$,

$$xa=2b+w,\quad xb=2a+b,\quad xw=2a+w\quad\Rightarrow\quad (x-3)(x-1)(x+2)=0 .$$

The root 3 belongs to $A$. The remaining roots are the two $g_u$ and two $g_g$ levels.

### Representation H

On six points, numbered 0 to 5, let $c$ be the five-cycle $1\to2\to3\to4\to5\to1$, and let $s$ exchange 0 with 1 and 2 with 5. These permutations satisfy the same relations. This action is also doubly transitive and is the sum of $A$ and $H$. Here $t$ exchanges 2 with 5 and 3 with 4.

For vectors $(0,0,b,w,-w,-b)$, odd under $t$,

$$xb=w-b,\quad xw=b\quad\Rightarrow\quad x^2+x-1=0 .$$

The roots are $\varphi^{-1}$ and $-\varphi$, both $h_u$.

For vectors $(p,r,b,w,w,b)$, even under $t$,

$$xp=2p+r,\quad xr=p+2b,\quad xb=r+b+w,\quad xw=b+2w ,$$

and elimination gives

$$(x-3)(x-1)(x^2-x-3)=0 .$$

Without the root 3 of $A$, these are the three $h_g$ levels.

In both permutation representations the stated $t$ is the sole permutation with the required property. Two such permutations would differ by one that commutes with $c$ and $s$. Commuting with $c$ makes it a power of the five-cycle, and commuting with $s$ leaves the identity.

### Filling the levels

Ordering the roots gives the table. The lowest positive eigenvalue is $\varphi^{-1}$, in $h_u$. The highest negative one is the smaller root of the $T_1$ quadratic,

$$x_{\mathrm L}=\tfrac12\left(\varphi^2-\sqrt{\varphi^4+4\varphi^{-2}}\right),$$

which is −0.139. No level lies at $-\varphi^{-1}$. The neutral cage has

$$\mathcal E_{\text{neutral}}=2\left[3+3x_{t_{1u}}+5x_{h_g}+3x_{t_{2u}}+4x_{g_u}+9+5\varphi^{-1}\right],$$

with the upper root of each named level. The value is 93.16.

The hexaanion has 66 π electrons. Its last six fill the three $t_{1u}$ orbitals:

$$\mathcal E_{\text{hexaanion}}=\mathcal E_{\text{neutral}}+6x_{\mathrm L},$$

which is 92.33. The next empty level is $t_{1g}$, and the gap of the hexaanion is 0.243 $|\beta|$.

## Size of the error in K₆C₆₀

| Quantity | Wrong attempt | Mended result |
|---|---|---|
| Level that receives the six electrons | fivefold | threefold, $t_{1u}$ |
| Its eigenvalue $x$ | −0.618 | −0.139 |
| Shell of the hexaanion | open | closed |
| Gap of neutral C₆₀, in $\lvert\beta\rvert$ | 1.24 | 0.757 |
| Energy of the six electrons above $6\alpha$, in $\lvert\beta\rvert$ | 3.71 | 0.831 |

The neutral energy enters both results unchanged, so the error in the energy of the anion comes from the six added electrons:

$$E_\pi^{\text{wrong}}-E_\pi=6\left(\varphi^{-1}+x_{\mathrm L}\right)|\beta| .$$

This is 2.88 $|\beta|$. With an assumed $|\beta|$ of 2.5 eV, the wrong attempt places the model hexaanion 7.19 eV too high. It overstates the cost of the six electrons relative to $6\alpha$ by a factor of 4.46, and it turns a closed shell into an open one.